\section*{Acoustic-phonon spectral density of a spherical Gaussian dot exciton, part 2}

A semiconductor dot holds one electron (charge $-e$) and one hole (charge $+e$), each in the fixed orbital $\psi(\mathbf r)=N_\psi e^{-r^2/(2l^2)}$. Both have density $n=(\pi l^2)^{-3/2}e^{-r^2/l^2}$. We ask how strongly lattice vibrations of each angular frequency $\omega$ shift the energy $E_X$ of the exciton state $|X\rangle$.

Dot and host form one infinite, uniform, isotropic elastic medium with mass density $\rho$ and longitudinal sound speed $c$. A displacement $\mathbf u$ moves the conduction and valence edges by $a_c\nabla\!\cdot\mathbf u$ and $a_v\nabla\!\cdot\mathbf u$, so the interaction energy is $V=D\int n\,\nabla\!\cdot\mathbf u\,d^3r$ with $D=a_c-a_v$. Only longitudinal waves contribute, with $\omega_q=cq$. Because the two densities are equal, the piezoelectric and polar-optical couplings cancel within the fixed product state.

With $b_{\mathbf q}$ removing a phonon of wavevector $\mathbf q$, the Hamiltonian is
\begin{equation}
H=|X\rangle\langle X|\Big[E_X+\sum_{\mathbf q}\hbar g_{\mathbf q}(b_{\mathbf q}+b^\dagger_{\mathbf q})\Big]
+\sum_{\mathbf q}\hbar\omega_q b^\dagger_{\mathbf q}b_{\mathbf q}.
\end{equation}
In a periodic box of volume $V_0$ the couplings, which are angular frequencies, are
\begin{equation}
g_{\mathbf q}=\frac{DqF(q)}{\hbar}\sqrt{\frac{\hbar}{2\rho V_0\omega_q}},\qquad
|g_{\mathbf q}|^2=\frac{D^2q^2F(q)^2}{2\rho V_0\hbar\omega_q},
\end{equation}
where $F(\mathbf q)=\int n\,e^{i\mathbf q\cdot\mathbf r}d^3r$ is the Fourier transform of the density, equal to $F(q)=e^{-q^2l^2/4}$.

The spectral density, also an angular frequency, is defined by
\begin{equation}
J(\omega)=\sum_{\mathbf q}|g_{\mathbf q}|^2\delta(\omega-\omega_q).
\end{equation}
In the limit of infinite volume this mode sum gives
\begin{equation}
J=A\omega^3e^{-\kappa\omega^2},\quad
A=\frac{D^2}{4\pi^2\rho\hbar c^5},\quad \kappa=\frac{l^2}{2c^2},
\end{equation}
with its maximum at $\omega_p=\sqrt3c/l$. Part (e) obtained the same $J$ from the radial modes of a large clamped elastic sphere.

\subsection*{(g) How much energy does the lattice relax?}

\textit{Calculate the phonon-induced exciton shift, then obtain it from classical elasticity.}

\textbf{Solution.} For each mode complete the square:
\begin{equation}
\hbar\omega b^\dagger b+\hbar g(b+b^\dagger)
=\hbar\omega\left(b^\dagger+\frac g\omega\right)\left(b+\frac g\omega\right)-\frac{\hbar g^2}{\omega}.
\end{equation}
The exciton is lowered by $E_r=\hbar\int_0^\infty(J/\omega)d\omega$. Differentiating $\int_0^\infty e^{-\kappa\omega^2}d\omega=\frac12\sqrt{\pi/\kappa}$ with respect to $-\kappa$ gives $\int_0^\infty\omega^2e^{-\kappa\omega^2}d\omega=\sqrt\pi/(4\kappa^{3/2})$. Therefore
\begin{equation}
E_r=\hbar A\frac{\sqrt\pi}{4}\frac{2\sqrt2\,c^3}{l^3}
=\frac{D^2}{2\rho c^2(2\pi)^{3/2}l^3}.
\end{equation}

Classically, let $\theta=\nabla\!\cdot\mathbf u$. A curl-free displacement has energy
\begin{align}
E[\theta]&=\int\left(\tfrac12\rho c^2\theta^2+Dn\theta\right)d^3r\notag\\
&=\int\frac{\rho c^2}{2}\left(\theta+\frac{Dn}{\rho c^2}\right)^2d^3r
-\frac{D^2}{2\rho c^2}\int n^2d^3r .
\end{align}
The minimum makes the square vanish; a rotational part would add positive shear energy. Since $\int n^2d^3r=(\pi l^2)^{-3}(\pi l^2/2)^{3/2}=(2\pi)^{-3/2}l^{-3}$, the energy gained is $E_r$. Given the frequency dependence of $J$, this checks its prefactor without using the quantized mode amplitudes. For $D<0$ the dot region expands, which lowers the gap.

\subsection*{(h) How much light stays in the zero-phonon line?}

\textit{Find the weight of the sharp optical line at temperature $T$.}

\textbf{Solution.} After a short weak pulse, the optical correlation for one mode is $C(t)=\langle e^{iH_0t/\hbar}e^{-iH_Xt/\hbar}\rangle$, where $H_0=\hbar\omega b^\dagger b$ and $H_X$ includes the coupling. Put $\alpha=g/\omega$ and $U=e^{\alpha(b^\dagger-b)}$. Then $U^\dagger bU=b+\alpha$, and part (g) gives $H_X=U^\dagger H_0U$ plus a constant. Apart from the phase due to that constant,
\begin{equation}
C(t)=\langle U^\dagger(t)U(0)\rangle,\qquad
U(t)=e^{\alpha(b^\dagger e^{i\omega t}-be^{-i\omega t})}.
\end{equation}
The two exponents have a number as commutator, $-2i\alpha^2\sin\omega t$. Combining them gives a factor $e^{-i\alpha^2\sin\omega t}$ and the operator $e^{\beta b^\dagger-\beta^*b}$, with $\beta=\alpha(1-e^{i\omega t})$.

For its thermal average, move $b^\dagger$ to the left:
\begin{equation}
e^{\beta b^\dagger-\beta^*b}=e^{-|\beta|^2/2}e^{\beta b^\dagger}e^{-\beta^*b}.
\end{equation}
With $p_\nu=(1-x)x^\nu$ and $x=e^{-\hbar\omega/k_BT}$, $\langle b^{\dagger m}b^m\rangle=\sum_\nu p_\nu\nu!/(\nu-m)!=m!\bar n^m$, where $\bar n=x/(1-x)$. The average is thus
\begin{equation}
e^{-|\beta|^2/2}\sum_m\frac{(-|\beta|^2\bar n)^m}{m!}
=e^{-|\beta|^2(\bar n+1/2)} .
\end{equation}
Use $|\beta|^2=2\alpha^2(1-\cos\omega t)$ and $2\bar n+1=\coth(\hbar\omega/2k_BT)$. Independent modes multiply, so their exponents add:
\begin{align}
C(t)&=e^{\phi(t)-\phi(0)},\\
\phi(t)&=\int_0^\infty\frac{J}{\omega^2}
\left[\coth\frac{\hbar\omega}{2k_BT}\cos\omega t-i\sin\omega t\right]d\omega .
\end{align}
The factors multiplying the oscillations are integrable: at low frequency $J/\omega^2\propto\omega$, while $\coth$ grows as $1/\omega$. Hence $\phi(t)\to0$ at long times. The constant remainder of $C(t)$ is a sharp line of weight $Z=e^{-\phi(0)}$, relative to the total weight $C(0)=1$. This model gives the line no width.

At $T=0$ the exponent is the Huang--Rhys factor
\begin{equation}
S=\int_0^\infty\frac{J}{\omega^2}d\omega=\frac{A}{2\kappa}
=\frac{Ac^2}{l^2}=\frac{D^2}{4\pi^2\rho\hbar c^3l^2}.
\end{equation}

\subsection*{(i) What are the magnitudes?}

\textit{Use rough parameters for an InGaAs dot in GaAs: $l=4$ nm, $c=5.1$ km/s, $\rho=5.3$ g/cm$^3$, $a_c=-7.0$ eV, $a_v=1.5$ eV and $T=10$ K.}

\textbf{Solution.} The gap potential is $D=-7.0-1.5=-8.5$ eV. In SI units $D^2=1.855\times10^{-36}$ J$^2$, so
\begin{equation}
A=\frac{1.855\times10^{-36}}{4\pi^2(5300)(1.055\times10^{-34})(5100)^5}\ {\rm s^2}
=0.0244\ {\rm ps^2}.
\end{equation}
The peak lies at $\omega_p=\sqrt3(5.1/4)=2.21$ rad/ps, or $\hbar\omega_p=1.45$ meV. Its height is $0.0244(2.21)^3e^{-3/2}=0.059$ ps$^{-1}$. At half and twice $\omega_p$, $J$ is 0.023 and 0.0052 ps$^{-1}$.

The relaxation energy is 0.042 meV. The Huang--Rhys factor is $0.0244(5.1/4)^2=0.040$, so $Z=e^{-0.040}=0.96$ at zero temperature. At 10 K, $\phi(0)=0.110$ and $Z=0.90$. The full values are in the numerical output.

The mode calculation of part (e) was tested by diagonalizing a discretized elastic sphere of radius 120 nm. Between $0.3\omega_p$ and $2\omega_p$, its largest deviation from $J$, relative to $J$, was 0.18\% for a 0.10 nm mesh and 0.044\% for a 0.05 nm mesh.

\subsection*{(j) What if the electron and hole widths differ?}

\textit{Estimate the effect of Coulomb attraction, including the piezoelectric coupling it restores.}

\textbf{Solution.} Let the lengths be $l_e,l_h$ and $F_i=e^{-q^2l_i^2/4}$. In the deformation coupling $DF$ becomes $a_cF_e-a_vF_h$, so the result is no longer one Gaussian.

Choose harmonic wells that would give both particles $l=4$ nm without attraction. With $\Delta_i=\hbar^2/(m_il^2)$, the kinetic and potential energies of a trial Gaussian are $\frac34\Delta_il^2/l_i^2$ and $\frac34\Delta_il_i^2/l^2$. The separation $s$ has density proportional to $e^{-s^2/w^2}$, with $w^2=l_e^2+l_h^2$, hence $\langle1/s\rangle=2/(\sqrt\pi w)$. We minimize
\begin{equation}
E=\sum_{i=e,h}\frac34\Delta_i\left(\frac{l^2}{l_i^2}+\frac{l_i^2}{l^2}\right)
-\frac{e^2}{4\pi\epsilon_0\epsilon_r}\frac{2}{\sqrt{\pi(l_e^2+l_h^2)}} .
\end{equation}
For masses 0.067 and 0.35 free-electron masses and $\epsilon_r=12.9$, this gives $l_e=3.88$ nm and $l_h=3.51$ nm. At the original $\omega_p$ the deformation part of $J$ rises by 15\%.

For the piezoelectric part, a wave along $\mathbf n$ with polarization $\mathbf e$ has potential energy amplitude $(ee_{14}/\epsilon_0\epsilon_r)|\mathbf v\cdot\mathbf e|$ per unit displacement, where $\mathbf v=2(n_yn_z,n_zn_x,n_xn_y)$. To see this, let $\mathbf P$ be the piezoelectric polarization, with $P_x=2e_{14}\varepsilon_{yz}$ and its cyclic partners, where $\varepsilon_{yz}$ is the shear strain. A plane wave of displacement amplitude $u$ has $2\varepsilon_{yz}=iq(n_ye_z+n_ze_y)u$. In $\mathbf q\cdot\mathbf P$ each component of $\mathbf e$ then appears twice, for example $e_x$ with the factor $2n_yn_z$, so $|\mathbf q\cdot\mathbf P|=e_{14}q^2|\mathbf v\cdot\mathbf e|u$. Gauss's law, $\epsilon_0\epsilon_rq^2|\Phi|=|\mathbf q\cdot\mathbf P|$, gives the stated amplitude. This amplitude replaces $|D|q$ in the mode sum:
\begin{equation}
J_{\rm pz}=\sum_s\frac{W_s\omega}{4\pi^2\rho\hbar c_s^3}
\left(\frac{ee_{14}}{\epsilon_0\epsilon_r}\right)^2(F_e-F_h)^2_{q=\omega/c_s}.
\end{equation}
The angular weights are $W_L=12/35$ and, for both transverse branches together, $W_T=16/35$. They follow from $\langle n_x^2n_y^2n_z^2\rangle=1/105$ and $\langle n_y^2n_z^2\rangle=1/15$. With $e_{14}=0.16$ C/m$^2$ and transverse speed 3.0 km/s, $J_{\rm pz}$ is 0.6\% of the equal-width $J$ at $\omega_p$. Unequal widths also restore the polar-optical coupling, which is not estimated here. The piezoelectric estimate assumes that the electron and hole share one centre. In many real dots the centres are offset, which adds to $F_e-F_h$ a term linear in $q$. Then $J_{\rm pz}$ starts as $\omega^3$ instead of $\omega^5$, and its share can be much larger, especially at low frequency.

\subsection*{(k) How far does a real dot depart from the model?}

\textit{Allow for crystal direction, heavy-hole shear coupling and a flat shape.}

\textbf{Solution.} Replace $D\nabla\!\cdot\mathbf u$ by $\Xi_{ij}\partial_iu_j$ and keep the directional integral. With polarizations $\mathbf e_s$ and speeds $c_s(\mathbf n)$,
\begin{equation}
J=\frac{\omega^3}{16\pi^3\rho\hbar}\sum_s\int d\Omega\,
\frac{(\mathbf n\cdot\Xi\mathbf e_s)^2}{c_s^5}e^{-\omega^2L^2/(2c_s^2)},
\end{equation}
where $L^2=l_{xy}^2(n_x^2+n_y^2)+l_z^2n_z^2$. A sphere in an isotropic medium with $\Xi_{ij}=D\delta_{ij}$ restores the original result.

Rough cubic constants $C_{11},C_{12},C_{44}=119,54,60$ GPa change $J$ by factors 1.16 at $0.1\omega_p$ and 0.97 at $\omega_p$. Adding a heavy-hole shear potential $b=-1.8$ eV, so that $\Xi={\rm diag}(D-b/2,D-b/2,D+b)$, makes them 1.49 and 0.98. The shear term presumes that strain or flatness has split the heavy hole from the light hole. For these inputs, the crystal and shear corrections are larger at $0.1\omega_p$ than at the original $\omega_p$, which lies near a crossing: the combined factor is 1.17 at $0.5\omega_p$ and 1.11 at $2\omega_p$. Together they raise $S$ from 0.040 to 0.045 and lower $Z$ at 10 K from 0.90 to 0.87.

InGaAs dots in GaAs are typically flatter than a sphere. For $l_z=2$ nm and $l_{xy}=5.66$ nm, with $l_{xy}^2l_z$ and the isotropic medium held fixed, $J$ changes by factors 0.75 at $\omega_p$ and 4.5 at $2\omega_p$. Waves along the short axis are filtered less strongly, so the spherical high-frequency tail should not be used for such a dot. In the isotropic medium with a scalar $D$ the relaxation energy is unchanged, because $\int n^2d^3r$ depends on the product of the three lengths. This does not carry over to the crystal: with the cubic constants and the shear potential, the same flattening raises it from 0.044 to 0.055 meV.

Lattice dispersion, estimated from a chain of equal masses with 0.283 nm spacing, lowers the phonon frequency at the peak wavevector $\omega_p/c$ by 0.06\% and the group speed there by 0.19\%. That spacing separates like-atom planes along [100]; a chain with the 0.141 nm between neighbouring Ga and As planes gives values four times smaller. For a pure InAs dot with rough density 5.7 g/cm$^3$ and $C_{11}=83$ GPa, the acoustic reflection amplitude at normal incidence is 0.07; its effect on $J$ was not calculated.

The single-orbital assumption sets another limit. For the isotropic hole mass used in part (j), the hole spacing is 13.6 meV, well above the peak phonon energy and the thermal energy 0.86 meV at 10 K. At 300 K the thermal energy is 25.9 meV, 1.9 times that spacing, so this exciton model does not apply. These are estimates: a heavy hole is lighter in the plane of a flat dot than along its short axis, which raises the lateral spacing at a given width. Even at low temperature the equal-width Coulomb energy, 22.3 meV, exceeds the hole spacing. The estimate in part (j) adjusts the widths but omits electron--hole correlation. Including it in the same harmonic wells leaves the 15\% rise as it is and moves the piezoelectric share at $\omega_p$ from 0.6\% to 0.7\%.

\section*{Computed results}
\begin{verbatim}
Wavefunction length l: 4 nm
Longitudinal sound speed c: 5.1 km/s
Mass density: 5.3 g/cm3
Conduction-edge potential a_c: -7 eV
Valence-edge potential a_v: 1.5 eV
Gap potential D: -8.5 eV
Temperature: 10 K
Prefactor J/w^3 at low frequency: 0.02436 ps2
Peak angular frequency: 2.208 rad/ps
Peak phonon energy: 1.454 meV
Peak wavevector: 0.433 1/nm
J at 0.5 times peak frequency: 0.02254 1/ps
J at 1 times peak frequency: 0.05854 1/ps
J at 2 times peak frequency: 0.005203 1/ps
Relaxation energy: 41.65 ueV
Relaxation energy, static elastic sphere: 41.65 ueV
Huang-Rhys factor S: 0.0396
Zero-phonon weight at 0 K: 0.9612
Thermal exponent phi(0) at 10 K: 0.1096
Zero-phonon weight at 10 K: 0.8962
Remaining |phi(10 ps)|/phi(0): 1.3e-06
Sphere test max error, 0.10 nm mesh: 0.177 %
Sphere test max error, 0.05 nm mesh: 0.0444 %
Periodic-box test max error / variance: 0.0105 %
Rough cubic constants C11, C12, C44: 119 54 60 GPa
Cubic/isotropic J at 0.1 peak frequency: 1.155
Cubic/isotropic J at peak frequency: 0.9661
Heavy-hole shear potential b: -1.8 eV
Cubic+shear/isotropic J at 0.1 peak: 1.488
Cubic+shear/isotropic J at peak: 0.9827
Direction-mesh shift, 16 to 32 polar nodes: 4.6e-05 %
Flat-dot vertical length: 2 nm
Flat-dot lateral length: 5.657 nm
Flat/spherical J at peak frequency: 0.7496
Flat/spherical J at twice peak frequency: 4.531
Flat/spherical relaxation energy: 1
Electron mass: 0.067 free-electron masses
Hole mass: 0.35 free-electron masses
Relative permittivity: 12.9
Electron level spacing: 71.08 meV
Hole level spacing: 13.61 meV
Coulomb attraction at equal widths: 22.27 meV
Electron length with attraction: 3.878 nm
Hole length with attraction: 3.508 nm
Unequal/equal-width deformation J at peak: 1.148
Piezoelectric constant e14: 0.16 C/m2
Transverse speed for piezo estimate: 3 km/s
Piezoelectric J / model J at peak: 0.00599
Lattice-dispersion slowing at peak: 0.0626 %
Dot-host acoustic reflection amplitude: 0.0718
Peak phonon energy / hole spacing: 0.1068
Thermal energy at 10 K: 0.8617 meV
Thermal energy at 300 K: 25.85 meV
Thermal energy at 300 K / hole spacing: 1.9
\end{verbatim}
